\section*{Landau--Peierls criterion for elastic scattering}

\textbf{Question.} The golden rule for collisions treats energy as sharp, while a state of lifetime $\tau$ has an energy width of order $\hbar/\tau$. The Fermi function varies over $k_BT$. This suggests the condition $\hbar/\tau\ll k_BT$. For degenerate electrons in a frozen potential, the non-crossing average derived below gives instead $\hbar/\tau\ll E_F$.

\subsection*{1. Premises and conventions}

\begin{itemize}
\item Independent electrons of charge $-e$ ($e>0$) and spin degeneracy 2 move in three dimensions in a parabolic band, $\varepsilon=\hbar^2k^2/2m$, with $\mathbf v=\hbar\mathbf k/m$.
\item The Hamiltonian is $H=p^2/2m+V(\mathbf r)$. The potential $V$ is static and Gaussian, with zero mean and
\begin{equation}
\langle V(\mathbf r)V(\mathbf r')\rangle=W\,\delta(\mathbf r-\mathbf r').
\label{noise}
\end{equation}
A short correlation length $a$ cuts off divergent real energy shifts.
\item The response is linear in the field. The volume $\Omega\to\infty$ is taken before the frequency $\omega\to0$.
\item The density of states per spin and volume is
\begin{equation}
N(\varepsilon)=\nu\sqrt\varepsilon=\frac{mk}{2\pi^2\hbar^2},\qquad
\nu=\frac{(2m)^{3/2}}{4\pi^2\hbar^3}.
\end{equation}
\end{itemize}

\subsection*{2. The Boltzmann result}

The golden rule with \eqref{noise} gives a rate independent of angle,
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}WN(\varepsilon).
\label{rate}
\end{equation}
In a field $\mathcal E$ along $x$, write $f=f_0+g$. Since $g$ is odd in $\mathbf k$, isotropic in-scattering sums to zero. The stationary equation is
\begin{equation}
-e\mathcal E\,v_x\frac{\partial f_0}{\partial\varepsilon}=-\frac g\tau
\quad\Rightarrow\quad
g=e\mathcal E\tau v_x\frac{\partial f_0}{\partial\varepsilon}.
\end{equation}
Insert this in $j=-2e\int v_xg\,d^3k/(2\pi)^3$ and average $v_x^2$ to $v^2/3$:
\begin{equation}
\sigma_B(E)=\frac{2e^2}{3}N v^2\tau=\frac{2e^2\hbar E}{3\pi mW},
\qquad
\sigma=\int dE\left(-\frac{\partial f_0}{\partial E}\right)\sigma_B(E).
\label{boltz}
\end{equation}

\subsection*{3. Where the temperature enters}

Now let $|n\rangle$ be eigenstates of the full $H$, disorder included. For a field $\mathcal E_0\cos\omega t$ take $A=-(\mathcal E_0/\omega)\sin\omega t$. To first order the perturbation is $eAv_x$. The golden rule for the \emph{field} gives the absorption rate
\begin{equation}
R_{n\to l}=\frac{2\pi}{\hbar}\frac{e^2\mathcal E_0^2}{4\omega^2}
|\langle l|v_x|n\rangle|^2\,\delta(E_l-E_n-\hbar\omega).
\end{equation}
Absorption minus emission carries the factor $f_0(E_n)-f_0(E_l)$. Multiply by $\hbar\omega$ and by 2 for spin, sum, and equate the power to $\tfrac12\sigma(\omega)\mathcal E_0^2\Omega$:
\begin{equation}
\sigma(\omega)=\frac{2\pi e^2}{\Omega\omega}\sum_{nl}
[f_0(E_n)-f_0(E_l)]\,|\langle l|v_x|n\rangle|^2\,
\delta(E_l-E_n-\hbar\omega).
\end{equation}
Insert $1=\int dE\,\delta(E-E_n)$. As $\omega\to0$, $[f_0(E)-f_0(E+\hbar\omega)]/\omega\to-\hbar\,\partial f_0/\partial E$. Therefore
\begin{align}
\sigma&=\int dE\left(-\frac{\partial f_0}{\partial E}\right)\sigma(E),
\label{window}\\
\sigma(E)&=\frac{2\pi e^2\hbar}{\Omega}\,
\mathrm{Tr}\,[v_x\delta(E-H)v_x\delta(E-H)].
\label{greenwood}
\end{align}
No collision has been treated by perturbation theory. The argument of $f_0$ is the conserved total energy $E$, so lifetime broadening does not smear $f_0$. For a given $V$, $\sigma(E)$ contains no temperature.

After averaging over $V$, the ratio $\sigma(E)/\sigma_B(E)$ is dimensionless and built from $\hbar,m,E,W,a$. These form two independent dimensionless groups, $m^2W/(\hbar^4k)$ and $ka$. With $l=v\tau$, \eqref{rate} gives
\begin{equation}
\frac1{kl}=\frac{\hbar}{2\tau E}=\frac{m^2W}{\pi\hbar^4k},
\label{kl}
\end{equation}
so the first group measures $1/(kl)$. Neither group contains $\hbar/(\tau k_BT)$.

\subsection*{4. Conductivity at fixed energy}

\textbf{Further premise:} the disorder average is taken in the self-consistent non-crossing approximation. Section 6 evaluates the imaginary part of the lowest crossed self-energy.

\textbf{Self-energy.} Because $W$ carries no momentum dependence, $\Sigma$ is independent of $\mathbf k$. The averaged retarded function is $G=1/(z-\varepsilon)$ with $z=E-\Sigma$, and
\begin{equation}
\Sigma=W\int_0^\infty\frac{\nu\sqrt\varepsilon\,d\varepsilon}{z-\varepsilon}.
\end{equation}
Split the integrand by
\begin{equation}
\frac{\sqrt\varepsilon}{z-\varepsilon}=-\frac1{\sqrt\varepsilon}
+\frac{z}{\sqrt\varepsilon\,(z-\varepsilon)} .
\end{equation}
The first term gives a real constant fixed by the cut-off; absorb it in the zero of $E$. In the second put $\varepsilon=u^2$ and $z=s^2$ with $\mathrm{Im}\,s>0$. The residue at $u=s$ gives
\begin{equation}
z\int_{-\infty}^{\infty}\frac{du}{s^2-u^2}=-i\pi s .
\end{equation}
Hence $\Sigma=-ibs$ with $b=\pi W\nu$, and
\begin{equation}
s^2=E+ibs\quad\Rightarrow\quad
s=p+iq,\qquad q=\frac b2,\qquad p^2=E-\frac{b^2}4,
\label{root}
\end{equation}
for $E>E_c\equiv b^2/4$. For $E<E_c$, $s$ is imaginary, $G$ is real and $\sigma(E)=0$.

\textbf{Vertex.} A ladder rung carries the constant $W$. It therefore isolates a sum of $v_x(\mathbf k)$ times a product of two functions even in $\mathbf k$, which vanishes. With $\delta(E-H)=-\mathrm{Im}\,G/\pi$, \eqref{greenwood} becomes
\begin{equation}
\sigma(E)=\frac{2e^2\hbar}{\pi}\,\frac{2\nu}{3m}\,J,\qquad
J=\int_0^\infty\varepsilon^{3/2}(\mathrm{Im}\,G)^2d\varepsilon .
\label{J}
\end{equation}

\textbf{Integral.} Let $X=\mathrm{Re}\,z=p^2-q^2$, $\mathrm{Im}\,z=2pq$ and $M=|z|=p^2+q^2$. With $\varepsilon=u^2$,
\begin{equation}
J=4p^2q^2\int_{-\infty}^{\infty}\frac{u^4\,du}{D^2},\qquad
D=u^4-2Xu^2+M^2 .
\end{equation}
Start from the simpler integral. Since $D/u^2=(u-M/u)^2+2(M-X)$, the Cauchy--Schl\"omilch substitution $t=u-M/u$ gives
\begin{equation}
\int_{-\infty}^{\infty}\frac{u^2du}{D}
=\int_{-\infty}^{\infty}\frac{dt}{t^2+2(M-X)}
=\frac{\pi}{\sqrt{2(M-X)}} .
\end{equation}
Differentiate with respect to $X$ at fixed $M$, then use $M-X=2q^2$:
\begin{equation}
2\int_{-\infty}^{\infty}\frac{u^4du}{D^2}
=\frac{\pi}{[2(M-X)]^{3/2}}=\frac{\pi}{8q^3}
\quad\Rightarrow\quad J=\frac{\pi p^2}{4q}.
\label{Jres}
\end{equation}
Insert \eqref{root} and \eqref{Jres} in \eqref{J}:
\begin{equation}
\sigma(E)=\frac{2e^2\hbar}{3\pi mW}(E-E_c)
=\sigma_B(E)\left[1-\frac1{4(kl)^2}\right],\qquad E>E_c .
\label{sigE}
\end{equation}
The last form follows because $1/(kl)=\pi WN/E=b/\sqrt E$.

\subsection*{5. Thermal average}

Put \eqref{sigE} in \eqref{window} and integrate by parts:
\begin{equation}
\int_{E_c}^\infty(E-E_c)\left(-\frac{\partial f_0}{\partial E}\right)dE
=\int_{E_c}^\infty f_0\,dE
=k_BT\ln\!\left[1+e^{(\mu-E_c)/k_BT}\right].
\label{thermal}
\end{equation}
For degenerate electrons, $\mu-E_c\gg k_BT$, the right side tends to $\mu-E_c$. With $\mu=\hbar^2k_F^2/2m\equiv E_F$ and $l$ taken at $\mu$,
\begin{equation}
\boxed{\;\frac{\sigma}{\sigma_B(\mu)}=1-\frac{1}{4(k_Fl)^2}\;}
\label{final}
\end{equation}
within the non-crossing average. The ratio of $\hbar/\tau$ to $k_BT$ has dropped out. The Boltzmann value follows when $k_Fl\gg1$, that is $\hbar/\tau\ll2E_F$.

\subsection*{6. The lowest crossed process}

In fourth order, pair the first potential with the third and the second with the fourth. The delta functions in \eqref{noise} leave $\Sigma_\times(\mathbf R)=W^2G(R)^3$. Use the unbroadened function
\begin{equation}
G(R)=-\frac{m}{2\pi\hbar^2}\frac{e^{ikR}}{R}.
\end{equation}
Its Fourier component at wavenumber $k$ has the imaginary part
\begin{equation}
\mathrm{Im}\,\Sigma_\times=-W^2\left(\frac{m}{2\pi\hbar^2}\right)^3
4\pi\int_0^\infty\frac{\sin x\,\sin3x}{x^2}\,dx .
\end{equation}
Integration by parts turns the integral into $\int_0^\infty(2\sin4x-\sin2x)\,dx/x=\pi/2$. Divide by the second-order value $-\pi WN=-Wmk/(2\pi\hbar^2)$ and use \eqref{kl}:
\begin{equation}
\frac{\mathrm{Im}\,\Sigma_\times}{-\pi WN}=\frac{\pi}{2kl}.
\label{crossed}
\end{equation}
The imaginary part of the lowest crossed self-energy is thus small against the second-order value under the same condition, $kl\gg1$. It is of first order in $1/(kl)$, so \eqref{final} does not settle the first-order coefficient of the full conductivity. By Section 3, the full $\sigma(E)$ still contains no $k_BT$ at fixed $W$ and $a$.

\subsection*{7. Quasi-static phonons}

Take the lattice as a classical elastic continuum, frozen while an electron scatters. Let the electron energy shift be $V=\Xi\,\nabla\!\cdot\mathbf u$. Transverse waves have $\nabla\!\cdot\mathbf u=0$ and drop out.

\textbf{Stiffness.} An imposed displacement that is parallel to the unit vector $\mathbf n$ and varies only along $\mathbf n$ has, in a cubic crystal, strain $n_in_j\nabla\!\cdot\mathbf u$ and modulus
\begin{equation}
C(\mathbf n)=C_{11}\sum_in_i^4+2(C_{12}+2C_{44})\sum_{i<j}n_i^2n_j^2 .
\end{equation}
The direction averages are $\overline{n_i^4}=1/5$ and $\overline{n_i^2n_j^2}=1/15$. The model replaces the crystal by an isotropic medium with the average modulus
\begin{equation}
C_L=\tfrac15(3C_{11}+2C_{12}+4C_{44}).
\end{equation}

\textbf{Disorder strength.} The energy $\tfrac12C_L\int(\nabla\!\cdot\mathbf u)^2d^3r$ is quadratic, so the dilatation is Gaussian. Equipartition gives each Fourier component the mean square $\Omega k_BT/C_L$. Assume that this holds at all wavevectors used in the scattering. Then \eqref{noise} applies with
\begin{equation}
W=\frac{\Xi^2k_BT}{C_L},\qquad
\frac{\hbar}{\tau k_BT}=\frac{2\pi N\Xi^2}{C_L}.
\label{phonon}
\end{equation}
Lattice temperature enters $\sigma(E)$ through $W$. At fixed $N$, $\Xi$ and $C_L$ the ratio $\hbar/(\tau k_BT)$ does not depend on temperature, so heating or cooling within the classical range cannot restore $\hbar/\tau\ll k_BT$ once it fails.

\subsection*{8. Numerical illustration: a model of Pb}

Take $T=300$ K. The compiled room-temperature constants of fcc Pb (Blaschke) are $C_{11}=49.66$, $C_{12}=42.31$ and $C_{44}=14.98$ GPa, so $C_L=58.7$ GPa. The compiled Debye temperature (Wikipedia) is $\Theta=105$ K, below $T$. Assumed model parameters are $\mu=10$ eV, $\Xi=6$ eV and $m$ equal to the free-electron mass. The results below belong to this model.

\begin{center}
\begin{tabular}{ll}
thermal energy $k_BT$ & 25.9 meV\\
collision width $\hbar/\tau$ & 172 meV\\
$\hbar/(\tau k_BT)$ & 6.65\\
mean free path $l$ & 7.18 nm\\
$k_Fl$ & 116\\
$\pi/(2k_Fl)$, from \eqref{crossed} & 1.35 \%\\
$1/[4(k_Fl)^2]$, from \eqref{final} & 18.5 parts per million
\end{tabular}
\end{center}

At the Debye frequency $\omega_D=k_B\Theta/\hbar$ a lattice wave advances in phase by $\omega_D\tau=0.0526$ rad during $\tau$, consistent with a frozen lattice. The width exceeds $k_BT$, so the condition $\hbar/\tau\ll k_BT$ fails. The condition $\hbar/\tau\ll2E_F$ holds, and within the non-crossing average the Boltzmann conductivity changes by the last entry of the table.